\section*{Why a single-mobility Corbino disk has resistance growing as 1+(μB)²}

A flat conducting ring with metal contacts on its inner and outer rims, called a Corbino disk, has in a perpendicular magnetic field $B$ the resistance
\begin{equation}
R(B)=\frac{\ln(r_2/r_1)}{2\pi n\mu}\left[1+(\mu B)^2\right],
\label{eq:result}
\end{equation}
where $r_1$ and $r_2$ are the inner and outer radii, $n$ is the number of electrons per unit area and $\mu$ is their mobility. A long bar of the same material has no magnetoresistance in the same model. In the bar, charge on the side walls sets up a transverse Hall field that balances the magnetic force. The ring has no side walls, and its circular symmetry together with a static magnetic field leaves no azimuthal electric field to do this work.

The algebra uses atomic units, in which $\hbar$, the electron mass and the elementary charge are 1. The carriers have charge $-1$ and isotropic effective mass $m$. Their scattering time $\tau$ does not depend on energy, so that all of them share the mobility $\mu=\tau/m>0$. The field $B$ is uniform and points along $+z$, out of the plane. The contacts are ideal equipotentials, the density is uniform, the response is linear in the applied voltage, and Landau quantisation is ignored.

Between collisions an electron obeys
\begin{equation}
m\frac{d\mathbf v}{dt}=-(\mathbf E+\mathbf v\times\mathbf B).
\label{eq:newton}
\end{equation}
At any moment the time $t$ since an electron's last collision is distributed as $e^{-t/\tau}/\tau$. The mean velocity is therefore
\begin{equation}
\mathbf u=\int_0^\infty\frac{dt}{\tau}\,e^{-t/\tau}\,\mathbf v(t),
\end{equation}
where $\mathbf v(t)$ is already averaged over the directions in which electrons leave a collision. Those directions are random, so $\mathbf v(0)=0$. Multiply (\ref{eq:newton}) by $e^{-t/\tau}/\tau$ and integrate. On the left, integration by parts gives
\begin{equation}
\frac m\tau\int_0^\infty e^{-t/\tau}\frac{d\mathbf v}{dt}\,dt
=\frac m\tau\Big[e^{-t/\tau}\mathbf v\Big]_0^\infty
+\frac m\tau\int_0^\infty\frac{dt}{\tau}e^{-t/\tau}\mathbf v
=\frac m\tau\,\mathbf u ,
\end{equation}
because the bracket vanishes at both ends. The right side becomes $-(\mathbf E+\mathbf u\times\mathbf B)$, since it is linear in $\mathbf v$. Hence
\begin{equation}
\mathbf u=-\mu(\mathbf E+\mathbf u\times\mathbf B).
\label{eq:drift}
\end{equation}
This local law applies in the ring when $\mathbf E$ hardly changes over a mean free path.

In polar components $\mathbf u\times\mathbf B=(u_\phi B,\,-u_rB)$. With the dimensionless number $\beta=\mu B$, equation (\ref{eq:drift}) reads
\begin{equation}
u_r=-\mu E_r-\beta u_\phi,\qquad u_\phi=-\mu E_\phi+\beta u_r .
\end{equation}
The current density is $\mathbf J=-n\mathbf u$. Multiplying both equations by $-n$ and writing $\sigma_0=n\mu$ for the zero-field sheet conductivity gives
\begin{equation}
J_r=\sigma_0E_r-\beta J_\phi,\qquad J_\phi=\sigma_0E_\phi+\beta J_r .
\label{eq:law}
\end{equation}
Inserting each equation into the other and collecting terms yields
\begin{equation}
J_r=\sigma_0\frac{E_r-\beta E_\phi}{1+\beta^2},\qquad
J_\phi=\sigma_0\frac{E_\phi+\beta E_r}{1+\beta^2}.
\label{eq:sigma}
\end{equation}
The same relations hold in Cartesian axes with $r\to x$ and $\phi\to y$.

Consider first a long bar along $x$ with insulating side walls. Far from the end contacts no current flows across it, so $J_y=0$. The first equation of (\ref{eq:law}) then gives $J_x=\sigma_0E_x$, with no trace of $B$. The second gives the Hall field,
\begin{equation}
E_y=-\frac{\beta J_x}{\sigma_0}=-\beta E_x .
\end{equation}
The electrons drift with $u_x=-\mu E_x$, and the transverse force on them is $-(E_y-u_xB)=-(-\beta E_x+\beta E_x)=0$. Their average motion is straight, as it would be without the magnetic field.

In the ring the field must be found from the conditions at the rims. A static magnetic field induces no electromotive force around any closed loop, including loops around the hole, so $\mathbf E=-\nabla V$ with a single-valued potential $V$. In a steady state $\nabla\cdot\mathbf J=0$. Put (\ref{eq:sigma}) in Cartesian form into this condition:
\begin{equation}
0=-\frac{\sigma_0}{1+\beta^2}\left[
\partial_x(\partial_xV-\beta\,\partial_yV)+\partial_y(\partial_yV+\beta\,\partial_xV)\right]
=-\frac{\sigma_0}{1+\beta^2}\nabla^2V .
\end{equation}
The mixed derivatives cancel, and $V$ obeys Laplace's equation with one constant value on each rim. There is a single solution. The difference $w$ of two solutions would vanish on both rims and satisfy $\nabla^2w=0$, so that
\begin{equation}
0=\int w\,\nabla^2w\,dA=-\int|\nabla w|^2\,dA ,
\end{equation}
which forces $w$ to be constant and hence zero. Rotating a solution about the centre gives another solution with the same rim values. By uniqueness it is the same function, so $V$ depends on $r$ alone and $E_\phi=0$.

Circular symmetry by itself says less than this. It requires $E_\phi$ to be the same at every angle, which still permits a field running around the ring. Faraday's law settles its value:
\begin{equation}
2\pi r\,E_\phi=-\frac{d\Phi}{dt},
\label{eq:faraday}
\end{equation}
where $\Phi$ is the magnetic flux through the circle of radius $r$. A static field makes the right side zero.

With $E_\phi=0$, equation (\ref{eq:sigma}) reduces to
\begin{equation}
J_r=\frac{\sigma_0E_r}{1+\beta^2},\qquad J_\phi=\beta J_r .
\label{eq:disk}
\end{equation}
The total outward current $I=2\pi rJ_r$ is the same through every circle. Solving for the field and integrating from rim to rim gives the voltage,
\begin{equation}
U=\int_{r_1}^{r_2}E_r\,dr
=\frac{(1+\beta^2)I}{2\pi\sigma_0}\int_{r_1}^{r_2}\frac{dr}{r}
=\frac{(1+\beta^2)\ln(r_2/r_1)}{2\pi\sigma_0}\,I ,
\end{equation}
and $R=U/I$ is the stated result (\ref{eq:result}). Reversing $B$ changes the sign of $\beta$ and of the circulating current but leaves $R$ unchanged. For a narrow ring of width $d=r_2-r_1\ll r_1$ the logarithm tends to $d/r_1$, and $R$ tends to $(1+\beta^2)\,d/(2\pi r_1\sigma_0)$. This is the resistance of a strip of length $d$ and width $2\pi r_1$, multiplied by the same magnetic factor.

It would be wrong to say that the ring has no electric field perpendicular to its current. Solving (\ref{eq:law}) for the field gives, in any geometry,
\begin{equation}
\mathbf E=\frac{1}{\sigma_0}\left(\mathbf J-\beta\,\hat{\mathbf z}\times\mathbf J\right).
\label{eq:rho}
\end{equation}
The last term is perpendicular to the local current and has size $\beta|\mathbf J|/\sigma_0$ in bar and ring alike. The geometry decides which of the two vectors is held in direction. In the bar the walls fix the direction of $\mathbf J$ and the field tilts. In the ring the contacts fix the direction of $\mathbf E$ and the current tilts, by the angle $\arctan\beta$.

The tilted current shows where the factor $1+\beta^2$ comes from. Along a drift path $r\,d\phi/dr=u_\phi/u_r=\beta$, so an electron that starts at the inner rim follows the logarithmic spiral $\phi=\beta\ln(r/r_1)$. Its path element is $\sqrt{dr^2+r^2d\phi^2}=\sqrt{1+\beta^2}\,dr$, which makes the path longer than the straight one by $\sqrt{1+\beta^2}$. At fixed voltage its speed at each radius is
\begin{equation}
|\mathbf u|=|u_r|\sqrt{1+\beta^2}=\frac{\mu|E_r|}{\sqrt{1+\beta^2}},
\end{equation}
lower than at $B=0$ by the same factor, because only the component of the force along the path maintains the drift. A longer path at a lower speed multiplies the transit time by $1+\beta^2$. The number of electrons in the ring is fixed and each crosses once per transit time, so the current falls by $1+\beta^2$.

The heat tells the same story. The second term of (\ref{eq:rho}) is perpendicular to $\mathbf J$ and does no work, so the power per unit area is
\begin{equation}
\mathbf J\cdot\mathbf E=\frac{J_r^2+J_\phi^2}{\sigma_0}=\frac{J_r^2}{\sigma_0}(1+\beta^2).
\end{equation}
For a given current between the contacts, the extra resistance accounts for the heat produced by the azimuthal part of the current, which carries no charge from one contact to the other.

If the free circulation is the cause, blocking it should remove the magnetoresistance. Let the ring be divided by $N$ thin insulating cuts along radii. At $B=0$ the current runs parallel to the cuts and the resistance does not change. At finite $B$ each cut imposes $J_\phi=0$ on its two faces, as a side wall does. In the coordinates $s=\ln r$ and $\phi$ the field components are $E_r=-(1/r)\,\partial V/\partial s$ and $E_\phi=-(1/r)\,\partial V/\partial\phi$, while the current through a piece of arc is $J_r\,r\,d\phi$. The factors of $r$ cancel, and each sector is equivalent to a rectangular bar of length $\ln(r_2/r_1)$ and width $2\pi/N$.

A finite-element solution of this problem for $r_2/r_1=2$ and $\beta=1$ gives the following ratios of $R(B)$ to the zero-field resistance. The uncut ring has 2.000. One cut lowers the ratio to 1.907, nine cuts to 1.417 and ninety cuts to about 1.04. Halfway along a sector, in $\ln r$, the ratio $E_\phi/E_r$ is 0 in the uncut ring and $-1.000$ with ninety cuts, which is the Hall field $-\beta E_r$ of a long bar. With one or nine cuts the ratio varies across the sector, from $-1$ at the cuts to a smaller size in between. For these cases the output lists only a rough average: the mean of $E_\phi$ over the width, divided by the mean of $E_r$ over mesh points that crowd towards the cuts. One cut does little because the sector is then about nine times as wide as it is long, and the metal rims, on which $E_\phi=0$, short out most of the Hall field. Ninety cuts make each sector about ten times as long as it is wide. The remaining 4\% or so arises near the rims. The curl of (\ref{eq:rho}) vanishes, and since $\nabla\cdot\mathbf J=0$ the curl of $\mathbf J$ vanishes too. Departures from straight flow between insulating walls a distance $b$ apart then die away from a contact as $e^{-\pi s/b}$ or faster, so the disturbed zones take up a share of the length proportional to $b$.

For a worked example in engineering units, take a channel with mobility $10\,000$ cm$^2$/Vs and $1.5\times10^{12}$ electrons per cm$^2$ at 300 K, in a ring with radii 50 and 100 $\mu$m. Outside atomic units the sheet conductivity is $ne\mu$, and $1/(ne\mu)=416.1$ ohm per square. With $\ln2=0.6931$,
\begin{equation}
R(0)=\frac{416.1\times0.6931}{2\pi}=45.9\ \text{ohm}.
\end{equation}
The mobility equals 1 m$^2$/Vs, so $\mu B=1$ at 1 T. In atomic units the same product is $(2.3505\times10^5)(4.2544\times10^{-6})=1.000$. The resistance is 47.7 ohm at 0.2 T, 57.4 ohm at 0.5 T and 91.8 ohm at 1 T, the last being $0.02235\,\hbar/e^2$. Following one drifting electron numerically from rim to rim at 1 T, and obtaining the current from its transit time, also gives 91.8 ohm. The electron turns through $39.7^\circ$, which is $\ln2$ radians, and covers 70.7 $\mu$m instead of 50 $\mu$m.

With the bias held at 10 mV, the current falls from 0.218 mA at zero field to 0.109 mA at 1 T, and the heat falls from 2.18 to 1.09 $\mu$W. At 1 T the radial and the circulating current each produce 0.545 $\mu$W. If the current were held fixed instead, the heat would double.

Equation (\ref{eq:result}) turns two resistance readings into a mobility without knowledge of $n$ or the radii:
\begin{equation}
\mu=\frac1B\sqrt{\frac{R(B)}{R(0)}-1}.
\label{eq:extract}
\end{equation}
A series contact resistance $R_c$ that does not depend on the field spoils this a little. The measured ratio minus one becomes $R(0)\beta^2/[R(0)+R_c]$, and the extracted mobility is $\mu/\sqrt{1+R_c/R(0)}$. For an assumed contact resistance of 0.1 ohm mm, each rim contributes this value divided by its circumference, so $R_c=(0.1/2\pi)(1/0.05+1/0.1)=0.477$ ohm. The extracted mobility is then 9948 cm$^2$/Vs, low by 0.5\%.

The assumption that matters most here is the single mobility. Let groups of electrons with mobilities $\mu_i$ carry weights $w_i$ with $\sum_iw_i=1$ and mean mobility $\mu=\sum_iw_i\mu_i$. In the ring all groups feel the same radial field and their currents add, so (\ref{eq:disk}) gives
\begin{equation}
\frac{R(B)}{R(0)}=\frac{\mu}{\sum_iw_i\mu_i/(1+\mu_i^2B^2)}
\simeq1+\frac{\sum_iw_i\mu_i^3}{\mu^3}\,(\mu B)^2 ,
\end{equation}
where the second form holds for weak fields. Its coefficient is at least 1, because the mean of a cube of positive numbers is not less than the cube of their mean. A long bar now shows magnetoresistance as well: one Hall field can cancel the total transverse current but not the transverse force on every group.

The example is set in the regime of an InGaAs quantum-well channel at room temperature, for which a mobility near $10^4$ cm$^2$/Vs and a density of order $10^{12}$ cm$^{-2}$ are rough typical values. The calculation also uses rough values of 0.043 electron masses for $m$ and 0.74 eV for the band gap. The Fermi level then lies about 0.08 eV above the subband edge for a constant mass (about 0.06 eV in a 10 nm well if the mass rises with energy), against a thermal energy of 0.026 eV, so electrons over an appreciable range of energies carry the current. In a real channel $\tau$ varies over that range. If $\tau$ grows in proportion to energy and the mean mobility is kept the same, the ratio at 1 T is 2.16 instead of 2, the weak-field coefficient is 1.52, and a long bar has a ratio of 1.07. Applied at 1 T, equation (\ref{eq:extract}) would then give $\sqrt{1.16}$ times the mean mobility, about 8\% too much. In weak fields the factor is $\sqrt{1.52}$, an error of about 23\%. If $\tau$ falls as the inverse square root of energy, the ring's ratio is 2.05. These two laws are trial cases that size the effect; neither is a fit to a device. A mass that rises with energy, at constant $\tau$, gives 2.01. So does a second subband with half the mobility, if it holds a little under 2\% of the electrons, as a constant mass gives for a 10 nm well 0.5 eV deep. A mass that rises with energy brings the subbands closer together and lifts this share to roughly 3 to 4\%, depending on the mass taken for the barrier. With one mobility per subband the ratio is then between 2.01 and 2.02. If the spread of mass within each subband is kept as well, with the scattering time halved in the upper one, it lies between 2.02 and 2.03.

Silicon inversion channels have much lower mobilities, roughly a few hundred cm$^2$/Vs. At 300 cm$^2$/Vs and 1 T, $\mu B=0.03$ and the predicted growth is only 0.09\%, so small drifts in temperature or contact resistance could hide it.

The other effects estimated here are small for these numbers. The Landau-level spacing at 1 T is 0.0027 eV, a tenth of the thermal energy, and the thermal factor that damps Shubnikov--de Haas oscillations is about $10^{-80}$. At low temperature or much stronger field this protection is lost, and the growth as $B^2$ should not be extrapolated there. Magnetophonon oscillations, which arise when an optical phonon energy matches a multiple of the level spacing, are not damped by this factor. They are limited by collision broadening of the levels, and their size is not estimated here. The mean free path is 202 nm, small beside the 50 $\mu$m between the rims. Ballistic injection at the two rims still sets a floor of roughly 0.3 ohm on the contact resistance, about 0.7\% of $R(0)$. The largest radial field, $2.9\times10^{-6}$ MV/cm, gives an electron about $6\times10^{-5}$ eV per free path. Even the full bias supplies an electron with only 0.01 eV, far below the gap, so impact ionisation and tunnelling across the gap play no part. At the peak field a tunnelling path would be about 2.6 mm long, far wider than the ring, and the formal exponent for such a path is about $2\times10^6$. With an energy relaxation time of 1 ps the electrons are heated by less than $10^{-7}$ eV. The circulating current adds a magnetic field of order $10^{-7}$ T.

Sweeping the magnet breaks the condition of a static field. For a uniform field, (\ref{eq:faraday}) gives $|E_\phi|=(r/2)\,|dB/dt|$. At 1 T per minute this is $8\times10^{-15}$ MV/cm at the outer rim, where the radial field is half its largest value. The ratio of the two is about $6\times10^{-9}$, so the field induced in the ring itself is negligible during such a sweep. The measuring leads can pick up more: a loop of 1 cm$^2$ facing the field gives 1.7 $\mu$V, about 0.02\% of the 10 mV bias. The numerical output below lists most of the values used here.

\section*{Table of computed values}
\begin{verbatim}
INPUTS (rough typical InGaAs channel)
mobility 10000 cm2/Vs; density 1.50e+12 cm^-2
mass 0.043 m_e; temperature 300 K
radii 50 and 100 um; bias 10 mV
gap 0.74 eV; well 10 nm, 0.5 eV deep
contact resistance 0.10 ohm mm
energy relaxation time 1.0 ps
MAIN RESULTS
sheet resistance 416.1 ohm per square
ln(r2/r1) = 0.6931; scattering time 0.244 ps
B 0.0 T: mu B 0.00, R 45.90 ohm, R/R0 1.000, I 0.2178 mA
B 0.2 T: mu B 0.20, R 47.74 ohm, R/R0 1.040, I 0.2095 mA
B 0.5 T: mu B 0.50, R 57.38 ohm, R/R0 1.250, I 0.1743 mA
B 1.0 T: mu B 1.00, R 91.81 ohm, R/R0 2.000, I 0.1089 mA
R at 1 T from carrier transit 91.81 ohm
R at 1 T in atomic units 0.02235 hbar/e^2
mobility in atomic units 2.3505e+05
B = 1 T in atomic units 4.2544e-06
spiral angle at 1 T 39.71 degrees
spiral length at 1 T 70.71 um
heat at 1 T, radial part 0.5446 uW
heat at 1 T, circulating part 0.5446 uW
INSULATING RADIAL CUTS, 1 T
0 cuts: R/R0 2.000, mid-sector E_phi/E_r 0.000
1 cuts: R/R0 1.907, mid-sector E_phi/E_r -0.066
9 cuts: R/R0 1.417, mid-sector E_phi/E_r -0.611
90 cuts: R/R0 1.045, mid-sector E_phi/E_r -1.000
NEGLECTED EFFECTS, 1 T (R/R0 of disk; of long bar)
time ~ energy^1: 2.162; 1.067
time ~ energy^-0.5: 2.046; 1.029
nonparabolic mass: 2.008; 1.004
weak-field coefficient for energy^1: 1.518
Fermi level above subband 0.0825 eV; kT 0.0259 eV
subband spacing 0.156 eV; upper share 1.65 %
disk R/R0 with upper subband at half mobility 2.007
contact resistance, both rims 0.477 ohm
R/R0 with contacts 1.9897
mobility then extracted 9948 cm2/Vs
Landau spacing 0.00269 eV
log10 of thermal damping of oscillations -79.7
mean free path 202 nm
peak radial field 2.89e-06 MV/cm
energy gained per free path 5.83e-05 eV
carrier heating, zero-B upper estimate 8.33e-08 eV
interband tunnelling exponent 1.84e+06
self-field of circulating current 1.51e-07 T
E_phi at outer rim, sweep 1 T/min 8.33e-15 MV/cm
\end{verbatim}
